# When Random Telegraph Noise Gives Two Peaks in the Current Histogram: test program

```python
"""Two-level telegraph noise: when does the current histogram have two peaks?

Result under test: for equal occupancies and equal Gaussian noise sigma, the
density of readings has two peaks if step > 2*sigma and one peak otherwise.
Symbols: ratio = step/sigma; a = ratio/2 = half step in units of sigma;
x = reading measured from the midpoint of the levels, in units of sigma;
weight = fraction of time in the upper level.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ndtr

GRID = np.arange(-2000, 2001) * 0.002


def density(x, ratio, weight=0.5, asym=0.0, spread=0.0, switched=0.0):
    """Density of readings, built from its definition.
    asym: relative noise difference of the levels; spread: width of a uniform
    smearing; switched: fraction of readings that contain one switch."""
    a = ratio / 2

    def level(centre, s):
        if spread > 0:
            return (ndtr((x + spread / 2 - centre) / s)
                    - ndtr((x - spread / 2 - centre) / s)) / spread
        return np.exp(-0.5 * ((x - centre) / s)**2) / (s * np.sqrt(2 * np.pi))

    total = (weight * level(a, 1 + asym / 2)
             + (1 - weight) * level(-a, 1 - asym / 2))
    if switched > 0:
        between = (ndtr(x + a) - ndtr(x - a)) / (2 * a)
        total = (1 - switched) * total + switched * between
    return total


def count_peaks(values):
    s = np.sign(np.diff(values))
    s = s[s != 0]
    return int(np.sum((s[:-1] > 0) & (s[1:] < 0)))


def threshold(**effects):
    """Smallest step/sigma with two peaks, by bisection on counted peaks."""
    low, high = 1.5, 3.0
    assert count_peaks(density(GRID, low, **effects)) == 1
    assert count_peaks(density(GRID, high, **effects)) == 2
    for _ in range(35):
        mid = (low + high) / 2
        if count_peaks(density(GRID, mid, **effects)) > 1:
            high = mid
        else:
            low = mid
    return high


def peak_position(ratio):
    """Positive root of x = a*tanh(a*x), for a > 1."""
    a = ratio / 2
    return brentq(lambda x: x - a * np.tanh(a * x), 1e-3, a, xtol=1e-13)


def log_weight_limit(ratio):
    """Largest |ln(weight/(1-weight))| that keeps two peaks."""
    a = ratio / 2
    u = np.sqrt(1 - 1 / a**2)
    return 2 * (a**2 * u - np.arctanh(u))


def smeared_threshold(spread):
    """Step/sigma at which the peak position equals half the smearing."""
    q = spread / 2
    return 2 * brentq(lambda a: a * np.tanh(a * q) - q, 0.5, 3.0)


# Main theorem: peaks counted on the density itself
for r in (0.5, 1.0, 1.5, 1.9, 1.99, 2.0):
    assert count_peaks(density(GRID, r)) == 1
for r in (2.01, 2.1, 2.5, 3.0, 5.0):
    assert count_peaks(density(GRID, r)) == 2
ideal_threshold = threshold()
assert abs(ideal_threshold - 2) < 1e-4   # limited by the grid spacing

# Factored derivative against central differences
for r in (1.0, 2.0, 3.0):
    x = np.linspace(-3, 3, 25)
    h = 1e-5
    numeric = (density(x + h, r) - density(x - h, r)) / (2 * h)
    factored = -density(x, r) * (x - r / 2 * np.tanh(r / 2 * x))
    assert np.max(np.abs(numeric - factored)) < 1e-8

# Example parameters (rough values for a small silicon nMOSFET)
current, sigma = 500.0, 4.0              # nA
big_step, small_step = 12.0, 6.0         # nA
dwell, reading, record = 10e-3, 20e-6, 100.0   # s
bin_width, drift = 1.0, 2.5              # nA
temperature = 300.0                      # K
big_ratio, small_ratio = big_step / sigma, small_step / sigma

# Peak position against direct maximization
x_peak = peak_position(big_ratio)
direct = minimize_scalar(lambda x: -density(x, big_ratio), bounds=(0.5, 2.5),
                         method="bounded", options={"xatol": 1e-10}).x
assert abs(x_peak - direct) < 1e-6
assert x_peak < big_ratio / 2
p_peak = density(x_peak, big_ratio) / sigma
p_valley = density(0.0, big_ratio) / sigma
p_single = density(0.0, small_ratio) / sigma

# Unequal occupancies
for r in (1.5, 2.0):
    for w in (0.05, 0.2, 0.4, 0.45, 0.6, 0.9):
        assert count_peaks(density(GRID, r, weight=w)) == 1
log_limit = log_weight_limit(big_ratio)
weight_limit = 1 / (1 + np.exp(-log_limit))
low, high = 0.5, 0.99
for _ in range(35):
    mid = (low + high) / 2
    if count_peaks(density(GRID, big_ratio, weight=mid)) == 2:
        low = mid
    else:
        high = mid
assert abs(low - weight_limit) < 1e-4
level_shift = log_limit * k_boltzmann * temperature / e_charge * 1e3   # meV

# Scatter of the occupancy in a finite record, against simulated dwells
rng = np.random.default_rng(12345)
scatter = np.sqrt(dwell / (4 * record))
fractions = []
for _ in range(1000):
    ends = np.cumsum(rng.exponential(dwell, 10800))
    assert ends[-1] > record
    durations = np.diff(np.minimum(ends, record), prepend=0.0)
    fractions.append(durations[::2].sum() / record)
simulated_scatter = np.std(fractions)
# 1000 records fix a standard deviation to about 2 percent
assert abs(simulated_scatter / scatter - 1) < 0.10

# Thresholds with each neglected effect
t_weight = threshold(weight=0.5 + scatter)
log_w = np.log((0.5 + scatter) / (0.5 - scatter))
t_weight_formula = brentq(lambda r: log_weight_limit(r) - log_w, 2.0001, 3)
assert abs(t_weight - t_weight_formula) < 1e-3
t_drift = threshold(spread=drift / sigma)
assert abs(t_drift - smeared_threshold(drift / sigma)) < 1e-3
t_bin = threshold(spread=bin_width / sigma)
assert abs(t_bin - smeared_threshold(bin_width / sigma)) < 1e-3
switched = 1 - np.exp(-reading / dwell)
t_switch = threshold(switched=switched)
for f, t in ((switched, t_switch), (0.1, threshold(switched=0.1))):
    assert abs(t - 2 / np.sqrt(1 - f)) < 1e-4
asym = big_step / current
t_noise = threshold(asym=asym)
t_all = max(threshold(weight=0.5 + s * scatter, asym=asym,
                      spread=drift / sigma) for s in (-1, 1))
assert small_ratio < 2 < t_all < big_ratio

# Simulated records: switching state, then readings with white noise
n = int(round(record / reading))
flip = rng.random(n) < 0.5 * (1 - np.exp(-2 * reading / dwell))
state = 1.0 - 2.0 * (np.cumsum(flip) % 2)
edges = np.arange(-14.5, 15.0, bin_width)
centres = (edges[:-1] + edges[1:]) / 2
signal = big_step / 2 * state + rng.normal(0, sigma, n)
counts_big = np.histogram(signal, edges)[0]
signal = small_step / 2 * state + rng.normal(0, sigma, n)
counts_small = np.histogram(signal, edges)[0]
peaks_big, peaks_small = count_peaks(counts_big), count_peaks(counts_small)
assert peaks_big == 2 and peaks_small == 1
signal -= signal.mean()
covariance = np.dot(signal[1:], signal[:-1]) / (n - 1)
expected_cov = (small_step / 2)**2 * np.exp(-2 * reading / dwell)
assert abs(covariance - expected_cov) < 0.1
recovered_step = 2 * np.sqrt(covariance * np.exp(2 * reading / dwell))
middle = int(np.argmin(np.abs(centres)))
right = middle + int(np.argmax(counts_big[middle:]))
left = int(np.argmax(counts_big[:middle]))

print(f"threshold step/sigma, ideal case: {ideal_threshold:.4f}")
print(f"mean current: {current:.0f} nA; noise sigma: {sigma:.1f} nA")
print(f"large step: {big_step:.1f} nA = {big_ratio:.2f} sigma")
print(f"small step: {small_step:.1f} nA = {small_ratio:.2f} sigma")
print(f"smallest step with two peaks, ideal: {2 * sigma:.1f} nA")
print(f"mean dwell: {dwell*1e3:.0f} ms; reading: {reading*1e6:.0f} us")
print(f"record: {record:.0f} s; number of readings: {n}")
print(f"bin width: {bin_width:.1f} nA; drift: {drift:.1f} nA")
print(f"temperature: {temperature:.0f} K")
print("LARGE STEP")
print(f"peak offset from midpoint: {x_peak * sigma:.3f} nA")
print(f"peak currents: {current - x_peak * sigma:.2f} and "
      f"{current + x_peak * sigma:.2f} nA")
print(f"peak separation: {2 * x_peak * sigma:.2f} nA")
print(f"density at peak: {p_peak:.5f} per nA")
print(f"density at valley: {p_valley:.5f} per nA")
print(f"valley/peak: {p_valley / p_peak:.3f}")
print(f"simulated peaks: {peaks_big}, in bins centred at "
      f"{current + centres[left]:.0f} and {current + centres[right]:.0f} nA")
print(f"simulated counts, left peak/valley/right peak: {counts_big[left]} / "
      f"{counts_big[middle]} / {counts_big[right]}")
print("SMALL STEP")
print(f"density at single peak: {p_single:.5f} per nA")
print(f"simulated peaks: {peaks_small}, in bin centred at "
      f"{current + centres[int(np.argmax(counts_small))]:.0f} nA")
print(f"covariance of neighbours, simulated: {covariance:.3f} nA^2")
print(f"covariance of neighbours, formula: {expected_cov:.3f} nA^2")
print(f"step recovered from covariance: {recovered_step:.2f} nA")
print("UNEQUAL OCCUPANCY, LARGE STEP")
print(f"limit of |ln(w/(1-w))|: {log_limit:.3f}")
print(f"two peaks for w from {1 - weight_limit:.3f} to {weight_limit:.3f}")
print(f"limiting dwell-time ratio: {np.exp(log_limit):.2f}")
print(f"allowed trap-level shift: +-{level_shift:.1f} meV")
print("NEGLECTED EFFECTS: threshold step/sigma")
print(f"occupancy scatter, formula: {scatter:.4f}; "
      f"simulated: {simulated_scatter:.4f}")
print(f"with one-sigma occupancy scatter: {t_weight:.3f}")
print(f"noise difference of levels, if noise is proportional to current: {100 * asym:.1f} %")
print(f"with that noise difference: {t_noise:.3f}")
print(f"with drift: {t_drift:.3f}")
print(f"with averaging within a bin only: {t_bin:.3f}")
print(f"fraction of readings with a switch: {100 * switched:.2f} %")
print(f"with switching during readings: {t_switch:.3f}")
print(f"with scatter, noise difference and drift: {t_all:.3f}")
print(f"the same as a step: {t_all * sigma:.2f} nA")
print("verified")
```

Output:

```
threshold step/sigma, ideal case: 2.0000
mean current: 500 nA; noise sigma: 4.0 nA
large step: 12.0 nA = 3.00 sigma
small step: 6.0 nA = 1.50 sigma
smallest step with two peaks, ideal: 8.0 nA
mean dwell: 10 ms; reading: 20 us
record: 100 s; number of readings: 5000000
bin width: 1.0 nA; drift: 2.5 nA
temperature: 300 K
LARGE STEP
peak offset from midpoint: 5.853 nA
peak currents: 494.15 and 505.85 nA
peak separation: 11.71 nA
density at peak: 0.05045 per nA
density at valley: 0.03238 per nA
valley/peak: 0.642
simulated peaks: 2, in bins centred at 494 and 506 nA
simulated counts, left peak/valley/right peak: 252360 / 162816 / 251220
SMALL STEP
density at single peak: 0.07528 per nA
simulated peaks: 1, in bin centred at 500 nA
covariance of neighbours, simulated: 8.958 nA^2
covariance of neighbours, formula: 8.964 nA^2
step recovered from covariance: 6.00 nA
UNEQUAL OCCUPANCY, LARGE STEP
limit of |ln(w/(1-w))|: 1.429
two peaks for w from 0.193 to 0.807
limiting dwell-time ratio: 4.18
allowed trap-level shift: +-36.9 meV
NEGLECTED EFFECTS: threshold step/sigma
occupancy scatter, formula: 0.0050; simulated: 0.0050
with one-sigma occupancy scatter: 2.061
noise difference of levels, if noise is proportional to current: 2.4 %
with that noise difference: 2.100
with drift: 2.033
with averaging within a bin only: 2.005
fraction of readings with a switch: 0.20 %
with switching during readings: 2.002
with scatter, noise difference and drift: 2.161
the same as a step: 8.64 nA
verified
```
